# Far-infrared lines of a parabolic quantum dot and their quartic breaking

## Two measurements that disagree about the electrons

A gated quantum dot holds one, two, three or four electrons. Coulomb blockade shows that they repel each other: each new electron costs an addition energy. For the two-electron model dot treated below this cost is about 7 meV, and it would vanish without the repulsion. Far-infrared light on the same model dot finds two lines, at 5.94 and 4.21 meV in a field of 1 T, and they do not move when electrons are added or the repulsion is changed.

The spectrum of the dot is not simple. Uniform light acts on the centre of mass, and in a parabolic dot the centre of mass does not exchange energy with the internal motion. A small departure from the parabola removes this protection.

## The model and the light

The algebra uses atomic units, with electron charge $-1$. The effective mass is $m$, in units of the free-electron mass. The electrons move in the $xy$ plane, the field $B$ points along $z$, and $\omega_c=B/m$ (in SI units $eB/m$). The Hamiltonian is

$$H=\sum_{i=1}^N\left[\frac{(\mathbf p_i+\mathbf A_i)^2}{2m}+\frac{m\omega_0^2r_i^2}{2}\right]+\sum_{i<j}u(\mathbf r_i-\mathbf r_j),$$

with $\omega_0>0$ and $\mathbf A=\tfrac B2(-y,x)$. The function $u$ may be the Coulomb repulsion, a screened one, or any other function of the separation. The Zeeman energy commutes with position and with $H$, so it changes no line below and is left out.

Since $\nabla\cdot\mathbf A=0$, the square is $p^2+2\mathbf A\cdot\mathbf p+A^2$. Here $2\mathbf A\cdot\mathbf p=B(xp_y-yp_x)=BL$ and $A^2=B^2r^2/4$. Dividing by $2m$ gives $\omega_cL/2$ and $m\omega_c^2r^2/8$. The second term stiffens the confinement:

$$H=\sum_i\left[\frac{p_i^2}{2m}+\frac{\omega_c}{2}L_i+\frac{m\Omega^2r_i^2}{2}\right]+\sum_{i<j}u,\qquad \Omega^2=\omega_0^2+\frac{\omega_c^2}{4}.$$

If the wavelength is much larger than the dot, all electrons feel the same electric field $\mathbf F(t)$. The coupling energy is $\mathbf F\cdot\sum_i\mathbf r_i=N\mathbf F\cdot\mathbf R$, where $\mathbf R=\sum_i\mathbf r_i/N$.

## Why only two frequencies appear

Let $\mathbf P=\sum_i\mathbf p_i$, let $s=\pm1$, and define

$$Z_s=X+isY,\qquad \Pi_s=P_x+isP_y .$$

Three facts are needed.

First, $\mathbf P$ generates a common shift of all electrons. Such a shift leaves every $\mathbf r_i-\mathbf r_j$ unchanged, so $[u,\mathbf P]=0$. Also $[u,\mathbf R]=0$, because both depend on positions alone.

Second, $[L,x]=iy$ and $[L,y]=-ix$ give $[L,x+isy]=iy+sx=s(x+isy)$, since $s^2=1$. The momenta obey the same rule. With $L$ now the total angular momentum, $[L,Z_s]=sZ_s$ and $[L,\Pi_s]=s\Pi_s$.

Third, $[p_x^2/2m,x]=-ip_x/m$ and $[m\Omega^2x^2/2,p_x]=im\Omega^2x$. Summed over electrons, with the factor $1/N$ in $\mathbf R$, these give

$$[H,Z_s]=-\frac{i\Pi_s}{Nm}+\frac{s\omega_c}{2}Z_s,\qquad [H,\Pi_s]=iNm\Omega^2Z_s+\frac{s\omega_c}{2}\Pi_s .$$

The equations close on the centre of mass. With $k=\sqrt{Nm\Omega}$, form the combination

$$A_s^\dagger=\frac12\left(kZ_s-\frac{i}{k}\Pi_s\right).$$

Its commutator is

$$[H,A_s^\dagger]=\frac{s\omega_c}{2}A_s^\dagger+\frac12\left(-\frac{ik}{Nm}\Pi_s+\frac{Nm\Omega^2}{k}Z_s\right).$$

Because $k^2=Nm\Omega$, we have $k/(Nm)=\Omega/k$ and $Nm\Omega^2/k=\Omega k$. The bracket with its factor $\tfrac12$ is therefore $\Omega A_s^\dagger$, and

$$[H,A_s^\dagger]=\omega_sA_s^\dagger,\qquad \omega_\pm=\sqrt{\omega_0^2+\frac{\omega_c^2}{4}}\pm\frac{\omega_c}{2}.$$

If $H|n\rangle=E_n|n\rangle$, then $HA_s^\dagger|n\rangle=(E_n+\omega_s)A_s^\dagger|n\rangle$. The adjoint relation $[H,A_s]=-\omega_sA_s$ shows that $A_s$ lowers the energy by $\omega_s$.

The dipole contains nothing else. Since $A_-=\frac12(kZ_++i\Pi_+/k)$, the momenta cancel in $A_+^\dagger+A_-=kZ_+$. With $\ell^2=1/(m\Omega)$ and $N/k=\sqrt N\,\ell$,

$$D_+\equiv\sum_i(x_i+iy_i)=NZ_+=\sqrt N\,\ell\,(A_+^\dagger+A_-).$$

The other circular component is $D_-=D_+^\dagger$. Every dipole transition from every eigenstate therefore changes the energy by $\pm\omega_+$ or $\pm\omega_-$. This is the generalised Kohn theorem. Neither the size of $N$ nor the form of $u$ entered, and $u$ need not be weak.

## Strength, temperature and limits

From $[X,P_x]=[Y,P_y]=i$ one finds $[Z_{-s},\Pi_s]=2i$ and $[\Pi_{-s},Z_s]=-2i$. Hence

$$[A_s,A_s^\dagger]=\tfrac14\left(-i[Z_{-s},\Pi_s]+i[\Pi_{-s},Z_s]\right)=\tfrac14(2+2)=1 .$$

In the ground state $A_s|0\rangle=0$; otherwise this vector would have energy $E_0-\omega_s$, below the lowest. So $D_+|0\rangle=\sqrt N\ell A_+^\dagger|0\rangle$, and the strength in each circular polarisation is $N\ell^2$. The positions of the lines say nothing about $N$, but their strength is proportional to it.

For light polarised along $x$, $\sum_ix_i=\frac12(D_++D_-)$, so each line has strength $N\ell^2/4$. Its share of the oscillator strength is

$$f_\pm=\frac{2m\omega_\pm}{N}\,\frac{N\ell^2}{4}=\frac{\omega_\pm}{2\Omega},\qquad f_++f_-=1 .$$

Temperature does not alter the net absorption of the parabolic dot. From any state, absorption minus stimulated emission at $\omega_s$ is $N\ell^2\langle A_sA_s^\dagger-A_s^\dagger A_s\rangle=N\ell^2$, whatever the populations.

At $B=0$ both lines merge at $\omega_0$. For $\omega_c\gg\omega_0$, expansion of the root gives $\omega_+\approx\omega_c+\omega_0^2/\omega_c$ and $\omega_-\approx\omega_0^2/\omega_c$. The upper line becomes cyclotron resonance. The lower one is the slow drift of the orbit centre around the dot, and its share falls as $\omega_0^2/\omega_c^2$.

Two combinations are useful in practice:

$$\omega_+-\omega_-=\omega_c,\qquad \omega_+\omega_-=\Omega^2-\frac{\omega_c^2}{4}=\omega_0^2 .$$

In a parabolic dot a single pair of lines thus gives both the mass, through $\omega_c$, and the confinement.

## How a quartic term breaks the protection

Add $W=\lambda\sum_ir_i^4$. It commutes with $Z_s$ but not with $\Pi_s$. For a function of position, $[W,P_x]=i\sum_j\partial W/\partial x_j$, so

$$[W,A_s^\dagger]=\frac{1}{2k}\sum_j\left(\frac{\partial}{\partial x_j}+is\frac{\partial}{\partial y_j}\right)W=\frac{2\lambda}{k}\sum_jr_j^2(x_j+isy_j).$$

To see what this force does, write $\mathbf r_j=\mathbf R+\boldsymbol\rho_j$ with $\sum_j\boldsymbol\rho_j=0$. Then

$$\sum_jr_j^2\mathbf r_j=NR^2\mathbf R+\mathbf R\sum_j\rho_j^2+2\sum_j(\mathbf R\cdot\boldsymbol\rho_j)\boldsymbol\rho_j+\sum_j\rho_j^2\boldsymbol\rho_j .$$

The first term makes the centre of mass anharmonic. The second and third make its stiffness depend on the size and shape of the electron cloud. The last, which vanishes for two electrons, lets the internal motion of three or more push the centre of mass even at $\mathbf R=0$. For a quadratic potential the corresponding sum is $\sum_j\mathbf r_j=N\mathbf R$, with no internal part.

**The shift.** Take a nondegenerate ground state and an excited state $A_s^\dagger|0\rangle$ that is well separated from the levels to which $W$ couples it. First-order perturbation theory gives

$$\delta\omega_s=\langle A_sWA_s^\dagger\rangle-\langle W\rangle .$$

Write $A_sWA_s^\dagger=A_s[W,A_s^\dagger]+A_sA_s^\dagger W$. Since $\langle0|A_sA_s^\dagger=\langle0|$, the last term cancels $\langle W\rangle$. Since $A_s|0\rangle=0$, the first equals a double commutator:

$$\delta\omega_s=\langle[A_s,[W,A_s^\dagger]]\rangle .$$

Only the momentum part $i\Pi_{-s}/(2k)$ of $A_s$ acts on a function of position. It supplies $\frac1{2k}\sum_j(\partial_{x_j}-is\partial_{y_j})$. For $W=\sum_jv(\mathbf r_j)$, mixed derivatives of different electrons vanish, and the two factors combine to

$$\delta\omega_s=\frac{1}{4Nm\Omega}\left\langle\sum_j\nabla_j^2v\right\rangle .$$

A quadratic case checks the factors. For $v=\tfrac12m\epsilon r^2$ one has $\nabla^2v=2m\epsilon$ and $\delta\omega_s=\epsilon/(2\Omega)$, which is the change of $\Omega$ when $\omega_0^2$ grows by $\epsilon$. For the quartic term $\nabla^2r^4=16r^2$, so

$$\delta\omega_+=\delta\omega_-=4\lambda\ell^2\,\overline{r^2},\qquad \overline{r^2}=\frac1N\left\langle\sum_jr_j^2\right\rangle .$$

The interaction enters here: repulsion enlarges the cloud, and a larger cloud samples more of the nonparabolic wall.

**New lines.** $W$ also mixes other levels into the states. For isolated levels the mixing amplitude is proportional to $\lambda$, so the strength they borrow grows as $\lambda^2$. The total, weighted with energy, is conserved. With $D_x=\sum_ix_i$, $[H,D_x]=-i\sum_i(p_x+A_x)_i/m$ and $[D_x,[H,D_x]]=N/m$. No potential appears. The expectation value of the double commutator is $2\sum_n(E_n-E_0)|\langle n|D_x|0\rangle|^2$, so this weighted sum stays $N/(2m)$.

## How large: a GaAs-like dot

The parameters are rough typical values: $m=0.067$, dielectric constant 12.9, $\hbar\omega_0=5$ meV and $B=1$ T. Then $\hbar\omega_c=1.728$ meV and

$$\hbar\Omega=\sqrt{5^2+0.864^2}=5.074\ \text{meV},\qquad \hbar\omega_\pm=5.074\pm0.864\ \text{meV}.$$

The lines lie at 5.938 meV (47.89 cm⁻¹) and 4.210 meV (33.96 cm⁻¹). For linear polarisation they carry 58.5% and 41.5% of the oscillator strength. The length $\ell$ is 14.97 nm, or 149.7 Å. The Coulomb energy at this distance is 7.46 meV, larger than $\hbar\Omega$, so the repulsion is not weak.

The many-electron states were computed by diagonalization in a finite basis of determinants built from single-electron states, without separating the centre of mass. The ground energies for $N\ge2$ are upper bounds, because the basis describes slowly the cusp where two electrons meet. They lie above the converged values by about 0.05, 0.1 and 0.3 meV for $N=2$, 3 and 4. With parabolic confinement the results are:

| $N$ | ground energy (meV) | lines (meV) |
|---|---|---|
| 1 | 5.1 | 5.938, 4.210 |
| 2 | 17.1 | 5.938, 4.210 |
| 3 | 36.0 | 5.938, 4.210 |
| 4 | 59.7 | 5.938, 4.210 |

For two electrons the ground energy is 10.15 meV without repulsion. It is 16.0 meV when a metal gate 50 nm away screens the repulsion, and 17.1 meV with the full Coulomb form. The lines are the same in all three cases. The addition energy $E(2)-2E(1)$, with the empty dot at zero, is $17.09-2\times5.07\approx7$ meV. Blockade compares total energies, which contain $u$; the light connects states whose internal energy is the same.

Now let the confinement be $\tfrac12m\omega_0^2r^2(1+r^2/R_4^2)$ with $R_4=100$ nm, a chosen value. Then $\lambda=m\omega_0^2/(2R_4^2)$. With $m\ell^2=1/\Omega$,

$$\lambda\ell^4=\frac{\omega_0^2}{2\Omega}\frac{\ell^2}{R_4^2}=\frac{25}{2\times5.074}\times\frac{224.1}{10^4}=0.0552\ \text{meV}.$$

For one electron $\overline{r^2}=\ell^2$, and the first-order shift is $4\times0.0552=0.221$ meV. The table compares this estimate with the diagonalization at full $\lambda$, for the strongest line in each polarisation.

| $N$ | rms radius (nm) | first-order shift (meV) | computed shifts $+,-$ (meV) |
|---|---|---|---|
| 1 | 15.0 | 0.221 | 0.205, 0.205 |
| 2 | 17.9 | 0.315 | 0.284, 0.284 |
| 3 | 21.1 | 0.441 | 0.324, 0.386 |

Removing two quanta from the basis moves the strongest lines for $N=2$ and 3 by at most 0.003 meV. The remaining basis error makes the computed shifts too large by about 0.002 meV for $N=2$ and by up to about 0.005 meV for $N=3$. It also affects the other two columns: for $N=2$ the converged radius and first-order shift are 17.8 nm and 0.313 meV, and the last digits for $N=3$ are likewise uncertain. As a test of the shift formula, the slope of the strongest line in each case was computed between $\lambda$ set to $+10^{-4}$ and $-10^{-4}$ of its example value; all six slopes agree with the formula to within one part in $10^4$. For five lines this is a direct test. The upper line for $N=3$ is a pair, explained below, whose strongest member changes with the sign of $\lambda$. The splitting then cancels, and the slope tests the mean shift of the pair. Apart from this splitting, the differences in the table are effects of higher order in $\lambda$.

The control is two electrons without repulsion. They share one orbital, and the light excites one of them at a time, so the lines must be those of a single electron. The calculation gives 6.143 and 4.415 meV for both. The extra shift of 0.08 meV for two repelling electrons is therefore due to the repulsion.

For $N=1$ and 2 the two shifts are equal even beyond first order. Apart from $\omega_cL/2$, the Hamiltonian is unchanged by the reflection $y\to-y$. These ground states have zero angular momentum, and the reflection exchanges their two excited partners, which therefore differ by $\omega_c$ alone. The three-electron ground state has angular momentum $-1$, and the argument does not apply.

### When three electrons split the line

For $N=1$ and 2 the quartic term takes 0.004% and 0.014% of the strength from each main line. Doubling a weak $\lambda$ for $N=2$ multiplies this loss by 3.98, close to the expected four.

For $N=3$ the upper line splits into two of nearly equal strength, at 6.262 meV (50.5%) and 6.397 meV (48.9%). The lower line, at 4.597 meV, loses 0.04%. The entry 0.324 meV in the table is thus the shift of one member of a pair.

The cause is an exact degeneracy of the parabolic dot. The ground state $|0\rangle$ has angular momentum $-1$. Its mirror image $|\tilde0\rangle$ under $y\to-y$ has angular momentum $+1$ and, because only $\omega_cL/2$ changes, an energy higher by $\omega_c$. One quantum of the lower frequency added to it gives $A_-^\dagger|\tilde0\rangle$, with angular momentum zero and excitation energy $\omega_c+\omega_-=\omega_+$. The bright state $A_+^\dagger|0\rangle$ has the same angular momentum and the same energy. In the parabolic dot light from $|0\rangle$ does not reach the other state, but $W$ couples the two.

Since $A_+|\tilde0\rangle=0$ and $\langle0|A_+A_-^\dagger=\langle0|A_-^\dagger A_+=0$, the coupling is again a double commutator:

$$g=\langle0|A_+WA_-^\dagger|\tilde0\rangle=\frac{1}{4Nm\Omega}\langle0|\sum_j(\partial_{x_j}-i\partial_{y_j})^2v|\tilde0\rangle=\frac{2\lambda\ell^2}{N}\langle0|\sum_j(x_j-iy_j)^2|\tilde0\rangle ,$$

because $(\partial_x-i\partial_y)^2r^4=8(x-iy)^2$. For an estimate, ignore the repulsion in the states. The outer electron then has the orbital $(x\mp iy)e^{-r^2/2\ell^2}$, the matrix element is $2\ell^2$, and $g=4\lambda\ell^4/3=0.07$ meV.

The computed lines give the coupling independently. Since the pair holds 99.4% of the strength, a two-level description is adequate. Let $E_K$ be the energy of the bright state, measured from the ground state. If the resulting levels $E_1,E_2$ contain fractions $w_1,w_2$ of the bright state, then

$$E_K=w_1E_1+w_2E_2,\qquad |g|=\sqrt{w_1w_2}\,(E_2-E_1).$$

Both follow from writing the two-by-two matrix in terms of its eigenvectors $(\sqrt{w_1},-\sqrt{w_2})$ and $(\sqrt{w_2},\sqrt{w_1})$. With the fractions rescaled to sum to one, $E_K\approx6.33$ meV and $|g|\approx0.5\times0.135=0.07$ meV. The bright state has thus shifted by 0.39 meV, as the lower line has. The nearly equal shares are not an accident of the parameters. The two states are mirror images of each other, so $W$ shifts both equally, and degenerate states with equal shifts mix half and half however weak their coupling is. The splitting $2|g|$ is proportional to $\lambda$ when $\lambda$ is small. The bright state is then not isolated, and the shift formula gives the mean of the pair instead of the position of either line.

## Real dots

The sizes below belong to this example.

- **Shape of the confinement.** The quartic term moves the lines by 0.2 to 0.5 meV. A real dot has its own $R_4$, and this is the assumption to question first.
- **Ellipticity.** At 1 T a 5% difference between the two confinement frequencies moves the lines by 0.009 meV; at lower fields the effect is larger. The potential is still quadratic, so the centre of mass remains separate.
- **Band nonparabolicity.** A 10 nm well with hard walls raises the mass by about 6%. At fixed $\omega_0$ this moves the upper line by $-0.06$ meV. Finite barriers of 200 to 300 meV lower the well level and reduce the mass increase to 3–4%. All electrons share this mass, so the theorem survives. The dependence of the mass on in-plane motion breaks it, with a rough size of 0.015 meV.
- **Thickness.** With hard walls the next subband is 168 meV away; finite barriers of 200 to 300 meV reduce this to roughly 90 meV, still far above the dot energies. Averaging the repulsion over the well lowers the two-electron energy by 0.2 meV but leaves $u$ a function of separation, so the lines stay.
- **Field variation.** The wavelength in the crystal is 58 μm, and $\ell$ is $2.6\times10^{-4}$ of it.

Charged defects and spin-orbit coupling also break the assumptions; they are not sized here.

## What to do about it

To calibrate a dot, measure both lines and use their difference and product. The product is reliable to the extent that the dot is parabolic. In the quartic example it gives $\sqrt{6.143\times4.415}=5.21$ meV for one electron and $\sqrt{6.222\times4.494}=5.29$ meV for two, instead of 5 meV. The difference still gives $\omega_c$, by the reflection argument, when the dot is circular and the ground state has zero angular momentum. Ellipticity makes the difference larger than $\omega_c$: for a parabolic dot with a 5% difference between its confinement frequencies, by 1% at 1 T but by 23% at 0.2 T. The mass should therefore be taken from lines measured at several fields, high enough for this error to be small, and preferably with one electron in the dot. With two, the ground state of the parabolic model dot changes to angular momentum $-1$ near 3.5 T (near 3.3 T when the Zeeman energy for $|g|=0.44$ is included), and the reflection argument then no longer applies.

To test for parabolicity, change $N$ and watch the lines. If the gate voltages used to change $N$ have not altered $\omega_0$, a drift shows that an assumption of the theorem fails. A nonquadratic potential is the first suspect. The dependence of the mass on in-plane motion can also cause a drift, but in this example a much smaller one. The absence of a drift does not show that the electrons are independent.

To measure the interaction, use a quantity that contains internal energy. The addition energy is one, and at 4.2 K, where $k_BT=0.36$ meV, 7 meV is well resolved. Another is absorption in a field that varies across the dot. A linear gradient couples to operators such as $\sum_jx_j^2=NX^2+\sum_j\xi_j^2$, where $\xi_j$ is the $x$ component of $\boldsymbol\rho_j$, and the second term excites internal motion even in a parabolic dot. Free-space light has almost no such gradient at this size, so a nearby metal structure must supply it. A deliberately nonparabolic dot also reveals the interaction, but its lines then need a many-electron calculation with the actual potential.

The numerical output below lists the main values used here.

## Computed results

```
hbar w0 5.00 meV; B 1.0 T; mass 0.067 m_e; kappa 12.9
hbar wc 1.7279 meV; hbar Omega 5.0741 meV
oscillator length ell 14.971 nm = 149.71 angstrom
Coulomb scale e^2/(4 pi eps0 kappa ell) 7.456 meV
formula line +: 5.9380 meV = 47.89 cm^-1, f share 0.5851
formula line -: 4.2102 meV = 33.96 cm^-1, f share 0.4149
commutator identity, largest residual 1.7e-15 (a.u.)
two-electron check energy 3.0085 Omega (closed form 3)
N=1: M=0, E0 5.07 meV, lines 5.9380, 4.2102 meV
N=2: M=0, E0 17.09 meV, lines 5.9380, 4.2102 meV
N=3: M=-1, E0 36.01 meV, lines 5.9380, 4.2102 meV
N=4: M=-2, E0 59.74 meV, lines 5.9380, 4.2102 meV
N=2, repulsion none: E0 10.15 meV, lines 5.9380, 4.2102 meV
N=2, repulsion thick: E0 16.89 meV, lines 5.9380, 4.2102 meV
N=2, repulsion gated: E0 16.02 meV, lines 5.9380, 4.2102 meV
N=2 excited start, strength/ell^2: up 3.9993, down 2.0000, net 1.9993
quartic: R 100 nm, lam 1.0991e-06 meV/nm^4, lam ell^4 0.05522 meV
N=1: rms radius 14.971 nm, first-order shift 0.2209 meV
  + line 6.1433 meV, shift 0.2053 meV, lost 0.004 %; new line 17.169 meV, 0.004 %
  - line 4.4154 meV, shift 0.2053 meV, lost 0.004 %; new line 15.441 meV, 0.004 %
N=2: rms radius 17.879 nm, first-order shift 0.3150 meV
  + line 6.2221 meV, shift 0.2841 meV, lost 0.014 %; new line 13.332 meV, 0.008 %
  - line 4.4943 meV, shift 0.2841 meV, lost 0.014 %; new line 11.604 meV, 0.008 %
N=3: rms radius 21.143 nm, first-order shift 0.4405 meV
  + line 6.2621 meV, shift 0.3241 meV, lost 49.455 %; new line 6.397 meV, 48.893 %
  - line 4.5965 meV, shift 0.3863 meV, lost 0.042 %; new line 1.769 meV, 0.020 %
N=2 without repulsion, quartic: lines 6.1433, 4.4154 meV
lost strength ratio on doubling a weak lam: 3.976
largest line change with a basis smaller by 2 quanta 0.00281 meV
addition energy E(2)-2E(1) 6.95 meV; without repulsion 0.00 meV
k_B T at 4.2 K: 0.362 meV
Zeeman splitting 0.0255 meV
thickness 10 nm changes E0(N=2) by -0.207 meV
hard-wall well: level 56.1 meV, next subband 168.4 meV up
nonparabolic band: well raises mass 6.4 %, + line -0.061 meV
in-plane nonparabolicity, rough size 0.0147 meV
5 % ellipse: line changes 0.0090, -0.0090 meV
wavelength in the crystal 58134 nm; ell/wavelength 2.6e-04
```
